\section*{Effective Kane energy of ZnO from its electron mass and gap}

\section*{Question}

Zinc oxide serves as a transparent electrode and as a channel material in thin-film transistors. Take its electron mass as $m=0.28$, in units of the free-electron mass $m_0$, and its gap as $E_g=3.4$ eV. Use Hartree atomic units in the derivations.

Model the band edges at $\mathbf k=0$ by one s-like conduction state $|c\rangle$ at energy $E_g$ and three degenerate p-like valence states at energy zero. Ignore spin-orbit coupling, the crystal-field splitting and, until part (d), all other bands. Let $p=|\langle c|p_x|v_x\rangle|$ and define the Kane energy as $E_P=2p^2$.

\begin{enumerate}
\item[(a)] Derive the conduction band $E_c(k)$ and the relation between $m$, $E_g$ and $E_P$ at the band edge. Show that the mass is isotropic.
\item[(b)] Invert the relation and evaluate $E_P$ and $p$ for ZnO. When may the free-electron term be dropped?
\item[(c)] How does $E_P$ respond to a change of $0.02\,m_0$ in the mass, and of $0.05$ eV in the gap?
\item[(d)] What does the inversion return when other bands also couple to $|c\rangle$? What does the model say about holes?
\item[(e)] A heavily doped film has $n=10^{20}$ cm$^{-3}$. Find the mass $k/(dE_c/dk)$ at the Fermi wave vector, and the Kane energy that results if it is mistaken for the band-edge mass.
\item[(f)] Suppose that $0.28$ includes the dressing of the electron by polar optical phonons. Estimate the bare band mass and the corrected $E_P$. Use the Fr\"ohlich interaction with rough typical values: dielectric constants $\varepsilon_\infty=3.7$ and $\varepsilon_0=8.5$, and phonon energy $\omega=72$ meV.
\item[(g)] How far can the result of (b) be trusted as a property of real ZnO?
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The two-band mass}

Insert the Bloch form $\psi=e^{i\mathbf k\cdot\mathbf r}u$ into the Schr\"odinger equation. Since $\mathbf p$ acting on the exponential gives $\mathbf k$, the periodic part obeys
\begin{equation}
\left(\frac{p^2}{2}+V+\mathbf k\cdot\mathbf p+\frac{k^2}{2}\right)u=E\,u ,
\end{equation}
where $\mathbf p$ is here the momentum operator. Expand $u$ in the four band-edge states. The momentum operator is odd under the inversion $\mathbf r\to-\mathbf r$, while s-like states are even and p-like states odd, so it has no matrix elements between two s-like or two p-like states. Wurtzite ZnO has no inversion center, so definite parity is an assumption of the model. For $\mathbf k$ along $x$ the momentum operator then connects $|c\rangle$ to $|v_x\rangle$ alone. The phase of $|v_x\rangle$ can be chosen to make this element real and positive:
\begin{equation}
H=\begin{pmatrix}E_g+k^2/2 & kp\\ kp & k^2/2\end{pmatrix}.
\end{equation}
With $\epsilon=E-k^2/2$, the condition $\det(H-E)=0$ reads $\epsilon(\epsilon-E_g)=k^2p^2$. Its upper root gives
\begin{equation}
E_c(k)=\frac{E_g}{2}+\frac{k^2}{2}+\sqrt{\frac{E_g^2}{4}+k^2p^2}.
\label{eq:band}
\end{equation}
For $4k^2p^2\ll E_g^2$ the root is
\begin{equation}
\frac{E_g}{2}\sqrt{1+\frac{4k^2p^2}{E_g^2}}\approx\frac{E_g}{2}+\frac{k^2p^2}{E_g},
\end{equation}
so that
\begin{equation}
E_c\approx E_g+\frac{k^2}{2}\left(1+\frac{2p^2}{E_g}\right).
\end{equation}
Comparison with $E_g+k^2/2m$ gives
\begin{equation}
\frac1m=1+\frac{E_P}{E_g}.
\label{eq:mass}
\end{equation}
The valence state repels the conduction state upward as $k$ grows, which makes the electron lighter than a free one.

For a general direction the couplings to the three p states are $k_xp$, $k_yp$ and $k_zp$. The normalized combination $(k_x|v_x\rangle+k_y|v_y\rangle+k_z|v_z\rangle)/k$ couples with strength $kp$, and the two orthogonal combinations do not couple. The same $2\times2$ problem returns, so the mass is isotropic.

\subsection*{(b) Inversion}

Subtract 1 from both sides of (\ref{eq:mass}) and multiply by $E_g$:
\begin{equation}
E_P=E_g\left(\frac1m-1\right)=3.4\,(3.5714-1)\ \text{eV}=8.74\ \text{eV}.
\label{eq:inv}
\end{equation}
This is $0.3213$ hartree, so $p=\sqrt{0.3213/2}=0.401$ atomic units. Multiplied by one hartree and one bohr, $p$ becomes the Kane parameter $P=0.577$ eV\,nm, for which $kP$ is an energy in eV when $k$ is in nm$^{-1}$.

As a test that does not use (\ref{eq:mass}), $p$ was varied in the four-state Hamiltonian until the numerical curvature of its top eigenvalue gave $m=0.28$. This also yields $E_P=8.743$ eV. With the same $p$, the mass along the direction $(1,2,2)$ is $0.2800$.

Dropping the free-electron term would give $E_g/m=12.14$ eV. The excess is $E_g$ itself, a relative error of $E_g/E_P$, or 39\% here. The term may be dropped when $E_g\ll E_P$, where $m\approx E_g/E_P$. In the opposite limit, $E_g\gg E_P$, the mass tends to 1. A mass above 1 would require a negative $E_P=2p^2$, so the model cannot describe it.

\subsection*{(c) Sensitivity}

Differentiating (\ref{eq:inv}),
\begin{equation}
\frac{\partial E_P}{\partial m}=-\frac{E_g}{m^2}=-43.4\ \text{eV per }m_0,\qquad
\frac{\partial E_P}{\partial E_g}=\frac1m-1=2.57 .
\end{equation}
At fixed gap, a mass change of $\pm0.02$ shifts $E_P$ by $\mp0.87$ eV to first order. Direct evaluation gives $9.68$ eV for $m=0.26$ and $7.93$ eV for $m=0.30$. The two shifts differ in size because $1/m$ is a convex function. At fixed mass, a gap change of $\pm0.05$ eV gives only $\pm0.13$ eV. For changes of these sizes the mass matters more. For equal relative changes the two inputs are closer: 1\% in the mass shifts $E_P$ by about 1.4\%, and 1\% in the gap shifts it by 1\%.

\subsection*{(d) Other bands, and holes}

Treat $\mathbf k\cdot\mathbf p$ in second-order perturbation theory, with $\mathbf k$ along $x$ and $p_{cn}=\langle c|p_x|n\rangle$. The first-order term vanishes at the band extremum, and
\begin{equation}
E_c(k)\approx E_c+\frac{k^2}{2}+k^2\sum_{n\ne c}\frac{|p_{cn}|^2}{E_c-E_n}.
\end{equation}
The top valence state contributes $k^2p^2/E_g$. Collecting the other bands in $C$,
\begin{equation}
\frac1m=1+\frac{E_P}{E_g}+C,\qquad C=2\sum_{n\ne c,v}\frac{|p_{cn}|^2}{E_c-E_n}.
\end{equation}
The inversion (\ref{eq:inv}) therefore returns $E_g(1/m-1)=E_P+CE_g$, an effective Kane energy. Higher bands have $E_c-E_n<0$ and lower it; deeper bands raise it.

A one-dimensional crystal shows the first case. Take the potential $2V_1\cos(2\pi x/a)$ with $V_1=0.10$ hartree and $a=6$ bohr, and let the two lowest bands at the zone boundary play the parts of $v$ and $c$. All other bands then lie above $c$. A plane-wave calculation gives a gap of $0.1984$ hartree, $2p^2=0.5664$ hartree and $C=-0.0249$. The curvature of the band, once inverted, gives $0.5614$ hartree, lower than $2p^2$ by $|C|E_g$ to within rounding.

This $C$ does not carry over to ZnO. For scale, an assumed $C=-0.5$ would raise the true Kane energy to $3.4\,(2.5714+0.5)=10.44$ eV.

For holes, the lower root of the $2\times2$ problem is
\begin{equation}
E_v\approx\frac{k^2}{2}-\frac{k^2p^2}{E_g}=-\frac{k^2}{2}\left(\frac{E_P}{E_g}-1\right),
\end{equation}
a light hole of mass $1/(2.5714-1)=0.636$. The two uncoupled valence bands follow $+k^2/2$ and curve upward, which is wrong for the top of a valence band. Their masses come from the couplings left out, so the model should not be used for holes in ZnO.

\subsection*{(e) A filled band}

Differentiate (\ref{eq:band}) and divide by $k$:
\begin{equation}
\frac{1}{m(k)}=\frac1k\frac{dE_c}{dk}=1+\frac{p^2}{\sqrt{E_g^2/4+k^2p^2}}
=1+\frac{E_P}{\sqrt{E_g^2+4k^2p^2}} .
\end{equation}
The last step multiplies numerator and denominator by 2. A Fermi sphere with two spin states holds $n=2(4\pi k_F^3/3)/(2\pi)^3=k_F^3/3\pi^2$ electrons per volume, so $k_F=(3\pi^2n)^{1/3}=1.436$ nm$^{-1}$. In eV and nm, $2k_FP=2(1.436)(0.5771)=1.657$ eV, and
\begin{equation}
\frac{1}{m(k_F)}=1+\frac{8.743}{\sqrt{3.4^2+1.657^2}}=3.311,\qquad m(k_F)=0.302 .
\end{equation}
Used in (\ref{eq:inv}) with the gap held at $3.4$ eV, this mass gives $E_P=7.86$ eV, which is 10\% below the value that was put in. The Fermi level lies $0.27$ eV above the band edge. That is large compared with the thermal energy at room temperature, so the sharp Fermi sphere is a fair approximation.

\subsection*{(f) Phonon dressing}

Let $m_b$ be the bare mass and $\kappa=1/\varepsilon_\infty-1/\varepsilon_0$. In a volume $\Omega$ the Fr\"ohlich interaction has $|V_q|^2=2\pi\omega\kappa/(\Omega q^2)$. An electron of wave vector $k$ virtually emits a phonon $\mathbf q$ at an energy cost $D=\omega+q^2/2m_b-kq\mu/m_b$, where $\mu$ is the cosine of the angle between $\mathbf k$ and $\mathbf q$. Second-order perturbation theory at zero temperature gives the shift
\begin{equation}
\Sigma(k)=-\sum_{\mathbf q}\frac{|V_q|^2}{D}=-\frac{\omega\kappa}{2\pi}\int_0^\infty\!dq\int_{-1}^{1}\!\frac{d\mu}{D}.
\end{equation}
Let $D_0$ be $D$ at $k=0$. To order $k^2$, $1/D=1/D_0+kq\mu/(m_bD_0^2)+k^2q^2\mu^2/(m_b^2D_0^3)$. The linear term integrates to zero over $\mu$, and $\int\mu^2d\mu=2/3$. Put $q=\sqrt{2m_b\omega}\,x$, so that $D_0=\omega(1+x^2)$:
\begin{equation}
\Sigma=-\frac{\omega\kappa\sqrt{2m_b\omega}}{2\pi}\left[\frac2\omega\int_0^\infty\!\frac{dx}{1+x^2}+\frac{4k^2}{3m_b\omega^2}\int_0^\infty\!\frac{x^2\,dx}{(1+x^2)^3}\right].
\end{equation}
The integrals are $\pi/2$ and $\pi/16$. With $\alpha=\kappa\sqrt{m_b/2\omega}$,
\begin{equation}
\Sigma=-\alpha\omega-\frac{\alpha}{6}\,\frac{k^2}{2m_b},\qquad
\frac1m=\frac{1}{m_b}\left(1-\frac\alpha6\right).
\end{equation}
To first order in $\alpha$ this is also $m=m_b(1+\alpha/6)$. The electron drags a lattice polarization with it and becomes heavier.

Because $\alpha$ depends on $m_b$, the equation is solved numerically. With $\omega=0.072\times0.12495/3.40=0.002646$ hartree and $\kappa=0.1526$, the form $m=m_b(1+\alpha/6)$ gives $m_b=0.239$. As a check, $\alpha=0.1526\sqrt{0.2391/0.005292}=1.026$ and $0.2391\,(1+0.171)=0.280$. With the gap held at $3.4$ eV, equation (\ref{eq:inv}) then gives $E_P=10.8$ eV. The form $m=m_b/(1-\alpha/6)$ gives $m_b=0.233$ and $E_P=11.2$ eV. The two forms differ at order $\alpha^2$. Since $\alpha$ is near 1, their difference of $0.4$ eV shows that such terms matter, but it does not bound the error.

Two limits apply. The shift $-\alpha\omega$ lowers the conduction edge by about $0.07$ eV. If the quoted gap includes this shift, undoing it adds about $0.2$ eV to $E_P$; the valence edge has a shift of its own, which is not treated here. The estimate also describes a single electron. In a heavily doped film the free carriers screen the interaction, so the correction should not simply be combined with that of (e).

\subsection*{(g) The model and real ZnO}

The given mass and gap are typical of ZnO, and (\ref{eq:inv}) converts them correctly into $8.7$ eV within the two-band model. As a momentum matrix element of the real crystal, the number is much less certain. ZnO is normally wurtzite, so its mass and matrix elements depend somewhat on direction. A mass difference of $0.02$, from this or from the scatter of measurements, moves $E_P$ by $0.8$ to $0.9$ eV. Valence splittings and temperature also affect the gap to be used; each $0.05$ eV of change in the gap moves $E_P$ by $0.13$ eV. In heavily doped electrodes the band-edge assumption fails. In the two-band model of (e), at $10^{20}$ cm$^{-3}$, the naive inversion comes out $0.9$ eV too low. That figure takes $0.28$ as the bare mass, $C=0$ and a gap unchanged by doping. In a real film, remote bands, a change of the gap by the carriers and screening of the phonon dressing can all alter it; the size of these effects is not computed here. If the quoted mass is a phonon-dressed one, the correction is larger still, $+2.1$ to $+2.5$ eV in the two estimates of (f). The remote-band term of ZnO is not computed here, so the size of its effect is left open.

The value $8.7$ eV is thus a consistent parameter for a two-band model that must reproduce $m=0.28$ at $E_g=3.4$ eV. It should not be carried unchanged into a model that treats remote bands explicitly, because their effect on the mass would then be counted twice. The same holds for a model with explicit phonons if $0.28$ is a phonon-dressed mass.

\section*{Computed results}
\begin{verbatim}
electron mass: 0.28 m0
gap: 3.40 eV = 0.12495 hartree
1/m: 3.5714
1/m - 1: 2.5714
Kane energy, formula: 8.743 eV = 0.3213 hartree
Kane energy, root search: 8.743 eV
mass along oblique direction: 0.2800 m0
momentum matrix element p: 0.4008 a.u.
Kane parameter P: 0.5771 eV nm
slip, free-electron 1 dropped: 12.14 eV
model light-hole mass: 0.636 m0
dE_P/dm: -43.37 eV per m0
dE_P/dE_g: 2.571 eV per eV
E_P for mass 0.26 m0: 9.68 eV
E_P for mass 0.30 m0: 7.93 eV
E_P for gap 3.35 eV: 8.61 eV
E_P for gap 3.45 eV: 8.87 eV
crystal: lattice constant 6.0 bohr
crystal: potential coefficient 0.10 hartree
crystal: gap 0.1984 hartree
crystal: 1/m 3.8304
crystal: true E_P 0.5664 hartree
crystal: inverted E_P 0.5614 hartree
crystal: remote term C -0.0249
crystal: shift, 10 to 16 waves 1.0e-09 hartree
ZnO, assumed remote term C: -0.5
ZnO, E_P with that C: 10.44 eV
electron density: 1e+20 cm^-3
Fermi wave vector: 1.436 nm^-1
Fermi energy above band edge: 0.270 eV
mass at Fermi wave vector: 0.3020 m0
E_P inverted from that mass: 7.86 eV
dielectric constants: 3.7 high, 8.5 static
phonon energy: 72 meV
Froehlich coupling alpha: 1.026
self-energy factor by quadrature: 0.16666 (1/6 = 0.16667)
band mass, 1 + alpha/6 form: 0.2391 m0
E_P from that band mass: 10.82 eV
band mass, 1/(1 - alpha/6) form: 0.2328 m0
E_P from that band mass: 11.21 eV
\end{verbatim}
